# Mixed potential references in band alignment: the exchange-correlation error: test program

```python
# RESULT UNDER TEST
# Band offset dEv = Ev(oxide) - Ev(semiconductor). If bulk edges are referred to
# the mean electrostatic potential V_es (Hartree + ionic), but the interface step
# is taken from V_tot = V_es + V_xc, the offset is wrong by
#     <V_xc>(bulk oxide) - <V_xc>(bulk semiconductor).
# MODEL: planar Kohn-Sham crystals. Density varies along z only; each band along z
# holds 16 electrons per lateral cell (8 equivalent lateral orbitals, 2 spins).
# Ions are Gaussian sheets of charge 16. Internal units are hartree and bohr.
# The true offset is obtained by diagonalizing the actual potential of the central
# cells of a superlattice, without using any potential average.
import numpy as np
from scipy.linalg import eigh
from scipy.integrate import simpson
from scipy.constants import physical_constants
from pyscf.dft import libxc

EV = physical_constants["Hartree energy in eV"][0]
ANG = physical_constants["Bohr radius"][0] * 1e10
PER_BAND = 16.0
AREA = 14.7 / ANG**2
STEP = 0.15 / ANG
WAVE_CUTOFF = 5.5
POINTS = {"S": 36, "O": 16}
WIDTH = {"S": 1.20 / ANG, "O": 0.50 / ANG}
CELLS = {"S": 7, "O": 13}
PERIOD = {s: POINTS[s] * STEP for s in POINTS}
NAMES = {"S": "semiconductor", "O": "oxide"}


def wave_numbers(npts, length):
    return 2 * np.pi * np.fft.fftfreq(npts, length / npts)


def xc_potential(n, length, functional):
    if functional == "LDA":
        return np.ravel(libxc.eval_xc("lda,vwn", n, deriv=1)[1][0])
    g = wave_numbers(len(n), length)
    g[len(n) // 2] = 0.0

    def derivative(f):
        return np.fft.ifft(1j * g * np.fft.fft(f)).real

    slope = derivative(n)
    zero = np.zeros_like(n)
    vxc = libxc.eval_xc("pbe,pbe", np.array([n, zero, zero, slope]), deriv=1)[1]
    return np.ravel(vxc[0]) - derivative(2 * np.ravel(vxc[1]) * slope)


def solve_bands(v, length, k):
    unit = 2 * np.pi / length
    top = int(WAVE_CUTOFF / unit) + 1
    m = np.arange(-top, top + 1)
    m = m[np.abs(k + m * unit) < WAVE_CUTOFF]
    v_hat = np.fft.fft(v).real / len(v)
    h = v_hat[(m[:, None] - m[None, :]) % len(v)]
    h = h + np.diag(0.5 * (k + m * unit)**2)
    energy, coef = eigh(h)
    return m, energy, coef


def electron_density(v, length, kpts, bands):
    npts = len(v)
    total = np.zeros(npts)
    for k in kpts:
        m, _, coef = solve_bands(v, length, k)
        waves = np.zeros((bands, npts))
        waves[:, m % npts] = coef[:, :bands].T
        total += np.sum(np.abs(np.fft.ifft(waves, axis=1) * npts)**2, axis=0)
    return PER_BAND / AREA * total / (length * len(kpts))


def self_consistent(length, npts, sheets, kpts, functional, start=None):
    """Sheets are (position, charge, width), symmetric about z = 0."""
    g = wave_numbers(npts, length)
    g2 = g**2
    g2[0] = 1.0
    ions = sum(q * np.exp(-0.5 * (g * w)**2) * np.cos(g * z)
               for z, q, w in sheets) / (AREA * length)

    def potentials(n):
        es_hat = 4 * np.pi * (np.fft.fft(n).real / npts - ions) / g2
        es_hat[0] = 0.0
        es = np.fft.ifft(es_hat).real * npts
        return es, xc_potential(n, length, functional)

    # Approximate inverse dielectric function, used only to speed convergence.
    damping = 1 / (1 + 1 / (1 / 14 + g**2 / 2))
    damping[0] = 1.0
    n = np.fft.ifft(ions).real * npts if start is None else start
    es, xc = potentials(n)
    v = es + xc
    old_v, old_r = [], []
    for _ in range(200):
        n = electron_density(v, length, kpts, len(sheets))
        es, xc = potentials(n)
        r = es + xc - v
        if np.max(np.abs(r)) < 1e-7:
            return {"n": n, "es": es, "xc": xc, "tot": es + xc}
        best_v, best_r = v, r
        if old_v:
            dr = np.array([r - x for x in old_r]).T
            dv = np.array([v - x for x in old_v]).T
            c = np.linalg.lstsq(dr, r, rcond=1e-10)[0]
            best_v, best_r = v - dv @ c, r - dr @ c
        old_v, old_r = (old_v + [v])[-9:], (old_r + [r])[-9:]
        v = best_v + 0.6 * np.fft.ifft(damping * np.fft.fft(best_r)).real
    raise AssertionError("self-consistency was not reached")


def band_edges(v, side):
    energy = solve_bands(v, PERIOD[side], np.pi / PERIOD[side])[1]
    return energy[0], energy[1]


def solve_bulk(side, functional):
    d = PERIOD[side]
    kpts = (np.arange(12) + 0.5) / 12 * np.pi / d
    out = self_consistent(d, POINTS[side], [(0.0, PER_BAND, WIDTH[side])],
                          kpts, functional)
    out["vbm"], out["cbm"] = band_edges(out["tot"], side)
    assert out["cbm"] > out["vbm"] + 0.5 / EV
    return out


TOTAL_POINTS = sum(CELLS[s] * POINTS[s] for s in CELLS)
TOTAL_LENGTH = TOTAL_POINTS * STEP
CENTRE = {"S": 0, "O": TOTAL_POINTS // 2}


def solve_interface(functional, bulk, transfer=0.0, start=None):
    sheets = []
    for side in ("S", "O"):
        half = CELLS[side] // 2
        sign = 1 if side == "S" else -1
        for j in range(-half, half + 1):
            charge = PER_BAND + (sign * transfer if abs(j) == half else 0.0)
            sheets.append((CENTRE[side] * STEP + j * PERIOD[side],
                           charge, WIDTH[side]))
    if start is None:
        parts = [np.tile(np.roll(bulk[s]["n"], POINTS[s] // 2), CELLS[s])
                 for s in ("S", "O")]
        start = np.roll(np.concatenate(parts), -CELLS["S"] * POINTS["S"] // 2)
        start = 0.5 * (start + start[(-np.arange(TOTAL_POINTS)) % TOTAL_POINTS])
    return self_consistent(TOTAL_LENGTH, TOTAL_POINTS, sheets, [0.0],
                           functional, start)


def cell_values(field, side, shift=0):
    p = POINTS[side]
    offset = (np.arange(p) + p // 2) % p - p // 2
    return field[(CENTRE[side] + shift * p + offset) % TOTAL_POINTS]


def analyse(label, bulk, joined):
    def step(kind):
        return (cell_values(joined[kind], "O").mean()
                - cell_values(joined[kind], "S").mean()) * EV

    def bulk_term(kind):
        return ((bulk["O"]["vbm"] - bulk["O"][kind].mean())
                - (bulk["S"]["vbm"] - bulk["S"][kind].mean())) * EV

    local = {s: band_edges(cell_values(joined["tot"], s), s) for s in POINTS}
    true = (local["O"][0] - local["S"][0]) * EV
    true_cb = (local["O"][1] - local["S"][1]) * EV
    es_route = bulk_term("es") + step("es")
    tot_route = bulk_term("tot") + step("tot")
    mixed = bulk_term("es") + step("tot")
    reverse = bulk_term("tot") + step("es")
    predicted = (bulk["O"]["xc"].mean() - bulk["S"]["xc"].mean()) * EV
    # Finite layers leave small exponential tails, hence 0.01 eV.
    tol = 0.01
    for s in POINTS:
        assert abs(cell_values(joined["xc"], s).mean()
                   - bulk[s]["xc"].mean()) * EV < tol
        plateau = (cell_values(joined["es"], s, 1).mean()
                   - cell_values(joined["es"], s).mean()) * EV
        assert abs(plateau) < 0.02
    assert abs(es_route - true) < tol and abs(tot_route - true) < tol
    assert abs(mixed - true - predicted) < tol
    assert abs(reverse - true + predicted) < tol
    gap_change = (bulk["O"]["cbm"] - bulk["O"]["vbm"]
                  - bulk["S"]["cbm"] + bulk["S"]["vbm"]) * EV
    mixed_cb = mixed + gap_change
    assert abs(mixed_cb - true_cb - predicted) < 2 * tol
    print(f"[{label}] interface step of V_es: {step('es'):.3f} eV")
    print(f"[{label}] interface step of V_xc: {step('xc'):.3f} eV")
    print(f"[{label}] true valence offset, direct: {true:.3f} eV")
    print(f"[{label}] offset, V_es in both terms: {es_route:.3f} eV")
    print(f"[{label}] offset, V_tot in both terms: {tot_route:.3f} eV")
    print(f"[{label}] offset, mixed references: {mixed:.3f} eV")
    print(f"[{label}] offset, opposite mixture: {reverse:.3f} eV")
    print(f"[{label}] error found / predicted from bulks: "
          f"{mixed - true:.3f} / {predicted:.3f} eV")
    print(f"[{label}] conduction offset true / mixed: "
          f"{true_cb:.3f} / {mixed_cb:.3f} eV")
    return true, mixed - true, predicted


print(f"lateral cell area: {AREA * ANG**2:.1f} angstrom^2")
print(f"electrons and ionic charge per sheet: {PER_BAND:.0f} e")
for s in ("S", "O"):
    print(f"{NAMES[s]}: period {PERIOD[s] * ANG:.2f}, sheet width "
          f"{WIDTH[s] * ANG:.2f}, layer {CELLS[s] * PERIOD[s] * ANG:.1f} angstrom")
    print(f"{NAMES[s]}: mean density "
          f"{PER_BAND / (AREA * PERIOD[s] * ANG**3):.3f} e/angstrom^3")

bulks, joined, results = {}, {}, {}
for functional in ("LDA", "PBE"):
    bulks[functional] = {s: solve_bulk(s, functional) for s in POINTS}
    for s in ("S", "O"):
        b = bulks[functional][s]
        print(f"[{functional}] bulk {NAMES[s]}: gap "
              f"{(b['cbm'] - b['vbm']) * EV:.3f}, mean V_xc "
              f"{b['xc'].mean() * EV:.3f} eV")
        print(f"[{functional}] bulk {NAMES[s]}: Ev-<V_es> "
              f"{(b['vbm'] - b['es'].mean()) * EV:.3f}, Ev-<V_tot> "
              f"{(b['vbm'] - b['tot'].mean()) * EV:.3f} eV")
    joined[functional] = solve_interface(functional, bulks[functional])
    results[functional] = analyse(functional, bulks[functional],
                                  joined[functional])

TRANSFER = 0.10
with_dipole = solve_interface("LDA", bulks["LDA"], TRANSFER, joined["LDA"]["n"])
print(f"ionic charge moved to make the dipole: {TRANSFER:.2f} e per lateral cell")
results["dipole"] = analyse("LDA+dipole", bulks["LDA"], with_dipole)
offset_change = results["dipole"][0] - results["LDA"][0]
error_change = results["dipole"][1] - results["LDA"][1]
assert abs(offset_change) > 0.05 and abs(error_change) < 0.01
print(f"dipole changes true offset / mixing error by: "
      f"{offset_change:.3f} / {error_change:.4f} eV")

# Exchange part, checked against the uniform-gas expression.
exchange = {}
for s in POINTS:
    n = bulks["LDA"][s]["n"]
    from_library = np.ravel(libxc.eval_xc("lda,", n, deriv=1)[1][0])
    assert np.allclose(from_library, -(3 * n / np.pi)**(1 / 3), atol=1e-8)
    exchange[s] = from_library.mean() * EV
print(f"exchange part of LDA error: {exchange['O'] - exchange['S']:.3f} eV")


def lda(n):
    return xc_potential(np.asarray(n), 1.0, "LDA")


mean_n = {s: bulks["LDA"][s]["n"].mean() for s in POINTS}
estimate = (lda([mean_n["O"]])[0] - lda([mean_n["S"]])[0]) * EV
print(f"LDA error estimated from mean densities only: {estimate:.3f} eV")

# Trial estimates using the example's oxide density. The corrugation amplitude is
# arbitrary: inhomogeneity in real HfO2 can change the error several times more.
# The field line gives a potential drop inside the oxide, not an offset error.
n_ox = bulks["LDA"]["O"]["n"]
base = bulks["LDA"]["O"]["xc"].mean()
angle = 2 * np.pi * np.arange(24) / 24
MODULATION = 0.8
pattern = 1 + MODULATION * np.outer(np.cos(angle), np.cos(angle)).ravel()
lateral = (lda(np.outer(n_ox, pattern).ravel()).mean() - base) * EV
print(f"lateral corrugation {MODULATION:.1f} in oxide only changes error by: "
      f"{lateral:.3f} eV")
volume = AREA * PERIOD["O"]
SEMICORE, SPREAD = 8.0, 0.45 / ANG
radius = np.linspace(0, (3 * volume / (4 * np.pi))**(1 / 3), 2001)
core = SEMICORE * np.exp(-0.5 * (radius / SPREAD)**2) / (2 * np.pi * SPREAD**2)**1.5
extra = lda(mean_n["O"] + core) - lda(np.full_like(core, mean_n["O"]))
semicore = simpson(4 * np.pi * radius**2 * extra, x=radius) / volume * EV
print(f"{SEMICORE:.0f} semicore electrons, Gaussian width {SPREAD * ANG:.2f} "
      f"angstrom, change error by: {semicore:.3f} eV")
print(f"1 percent oxide volume increase changes error by: "
      f"{(lda(n_ox / 1.01).mean() - base) * EV:.3f} eV")
FIELD_MV_CM = 1.0
half_oxide_cm = CELLS["O"] * PERIOD["O"] * ANG * 1e-8 / 2
print(f"potential drop in a field of {FIELD_MV_CM:.1f} MV/cm over half the oxide: "
      f"{FIELD_MV_CM * 1e6 * half_oxide_cm:.3f} eV")
print(f"PBE minus LDA, predicted mixing error: "
      f"{results['PBE'][2] - results['LDA'][2]:.3f} eV")
print("finished without a failed check")
```

Output:

```
lateral cell area: 14.7 angstrom^2
electrons and ionic charge per sheet: 16 e
semiconductor: period 5.40, sheet width 1.20, layer 37.8 angstrom
semiconductor: mean density 0.202 e/angstrom^3
oxide: period 2.40, sheet width 0.50, layer 31.2 angstrom
oxide: mean density 0.454 e/angstrom^3
[LDA] bulk semiconductor: gap 1.675, mean V_xc -9.355 eV
[LDA] bulk semiconductor: Ev-<V_es> -8.982, Ev-<V_tot> 0.373 eV
[LDA] bulk oxide: gap 5.347, mean V_xc -12.209 eV
[LDA] bulk oxide: Ev-<V_es> -8.492, Ev-<V_tot> 3.717 eV
[LDA] interface step of V_es: -4.252 eV
[LDA] interface step of V_xc: -2.854 eV
[LDA] true valence offset, direct: -3.762 eV
[LDA] offset, V_es in both terms: -3.762 eV
[LDA] offset, V_tot in both terms: -3.762 eV
[LDA] offset, mixed references: -6.616 eV
[LDA] offset, opposite mixture: -0.908 eV
[LDA] error found / predicted from bulks: -2.854 / -2.854 eV
[LDA] conduction offset true / mixed: -0.090 / -2.944 eV
[PBE] bulk semiconductor: gap 1.680, mean V_xc -9.342 eV
[PBE] bulk semiconductor: Ev-<V_es> -8.973, Ev-<V_tot> 0.369 eV
[PBE] bulk oxide: gap 5.417, mean V_xc -12.170 eV
[PBE] bulk oxide: Ev-<V_es> -8.492, Ev-<V_tot> 3.678 eV
[PBE] interface step of V_es: -4.302 eV
[PBE] interface step of V_xc: -2.828 eV
[PBE] true valence offset, direct: -3.821 eV
[PBE] offset, V_es in both terms: -3.821 eV
[PBE] offset, V_tot in both terms: -3.821 eV
[PBE] offset, mixed references: -6.649 eV
[PBE] offset, opposite mixture: -0.993 eV
[PBE] error found / predicted from bulks: -2.828 / -2.828 eV
[PBE] conduction offset true / mixed: -0.085 / -2.913 eV
ionic charge moved to make the dipole: 0.10 e per lateral cell
[LDA+dipole] interface step of V_es: -4.065 eV
[LDA+dipole] interface step of V_xc: -2.854 eV
[LDA+dipole] true valence offset, direct: -3.575 eV
[LDA+dipole] offset, V_es in both terms: -3.575 eV
[LDA+dipole] offset, V_tot in both terms: -3.575 eV
[LDA+dipole] offset, mixed references: -6.429 eV
[LDA+dipole] offset, opposite mixture: -0.721 eV
[LDA+dipole] error found / predicted from bulks: -2.854 / -2.854 eV
[LDA+dipole] conduction offset true / mixed: 0.097 / -2.757 eV
dipole changes true offset / mixing error by: 0.187 / -0.0000 eV
exchange part of LDA error: -2.673 eV
LDA error estimated from mean densities only: -2.747 eV
lateral corrugation 0.8 in oxide only changes error by: 0.244 eV
8 semicore electrons, Gaussian width 0.45 angstrom, change error by: -1.110 eV
1 percent oxide volume increase changes error by: 0.037 eV
potential drop in a field of 1.0 MV/cm over half the oxide: 0.156 eV
PBE minus LDA, predicted mixing error: 0.026 eV
finished without a failed check
```
